# Zeeman gap and conductance drop of a ballistic Rashba wire: a numerical check

```python
"""Ballistic Rashba wire in a field perpendicular to its spin-orbit axis.

H(k) = A k^2 + alpha k sigma_y + h sigma_x,  A = hbar^2/2m,
h = |g| mu_B B / 2,  E_so = alpha^2/(4A),  k_so = alpha/(2A).
Result under test: the gap at k=0 is 2h; for h < 2 E_so the number of
right-moving modes (conductance in e^2/h) is 2, 1, 2 below, in and above
the gap.  Contacts, length and temperature decide what is measured.
Units: meV and nm, except in tests with A=1, alpha=2 (E_so=k_so=1).
"""
import numpy as np
from scipy import constants as sc
from scipy.special import expit
from scipy.integrate import quad

I2 = np.eye(2)
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])


def bands(k, A, alpha, h, angle=90.0):
    """Diagonalized bands; angle in degrees between field and y axis."""
    k = np.atleast_1d(k)[:, None, None]
    p = np.radians(angle)
    zeeman = h * (np.cos(p) * SY + np.sin(p) * SX)
    return np.linalg.eigvalsh(A * k**2 * I2 + alpha * k * SY + zeeman)


def wave_numbers(E, A, alpha, h, angle=90.0):
    """All complex k at energy E, and the real k with positive velocity."""
    p = np.radians(angle)
    zeeman = h * (np.cos(p) * SY + np.sin(p) * SX)
    comp = np.block([[np.zeros((2, 2)), I2],
                     [-(zeeman - E * I2) / A, -alpha * SY / A]])
    ks, vecs = np.linalg.eig(comp)
    right = []
    for k, v in zip(ks, vecs.T):
        if abs(k.imag) < 1e-7:
            s = v[:2] / np.linalg.norm(v[:2])
            vel = 2 * A * k.real + alpha * (s.conj() @ SY @ s).real
            if vel > 0:
                right.append(k.real)
    return ks, sorted(right)


def band_bottom(A, alpha, h):
    eso = alpha**2 / (4 * A)
    return -eso - h**2 / (4 * eso) if h < 2 * eso else -h


def count_formula(E, A, alpha, h):
    if E < band_bottom(A, alpha, h):
        return 0
    return 1 if abs(E) < h else 2


def dagger(M):
    return np.conj(np.swapaxes(M, -1, -2))


def transmission(E, V, h, A, alpha, a, eta=1e-6):
    """Lattice Green-function transmission summed over modes.
    V, h: site profiles; their end values continue into the leads."""
    z = (np.atleast_1d(E) + 1j * eta)[:, None, None] * I2
    hop = -A / a**2 * I2 - 1j * alpha / (2 * a) * SY
    hop_d = hop.conj().T

    def onsite(j):
        return (2 * A / a**2 + V[j]) * I2 + h[j] * SX

    def surface(j, out, back):
        es = onsite(j) + 0 * z
        e, p, q = es.copy(), out + 0 * z, back + 0 * z
        for _ in range(40):
            g = np.linalg.inv(z - e)
            pgq, qgp = p @ g @ q, q @ g @ p
            es, e = es + pgq, e + pgq + qgp
            p, q = p @ g @ p, q @ g @ q
        return np.linalg.inv(z - es)

    sig_l = hop_d @ surface(0, hop_d, hop) @ hop
    sig_r = hop @ surface(-1, hop, hop_d) @ hop_d
    n = len(V)
    g = np.linalg.inv(z - onsite(0) - sig_l)
    G = g
    for j in range(1, n):
        m = z - onsite(j) - hop_d @ g @ hop
        if j == n - 1:
            m = m - sig_r
        g = np.linalg.inv(m)
        G = G @ hop @ g
    gam_l = 1j * (sig_l - dagger(sig_l))
    gam_r = 1j * (sig_r - dagger(sig_r))
    T = gam_l @ G @ gam_r @ dagger(G)
    return np.trace(T, axis1=1, axis2=2).real


def plateau(ramp, flat, a):
    """Smooth profile 0 -> 1 -> 0 on lattice sites."""
    up = np.sin(np.pi / 2 * np.linspace(0, 1, int(ramp / a) + 1))**2
    return np.concatenate([up, np.ones(int(flat / a)), up[::-1]])


# ---------------- example: rough InSb nanowire values ----------------
mass, gfac, alpha, B = 0.014, 50.0, 100.0, 0.5
L, W, Eg = 400.0, 60.0, 240.0
m_kg = mass * sc.m_e
A = sc.hbar**2 / (2 * m_kg) / sc.e * 1e3 * 1e18
muB = sc.physical_constants['Bohr magneton in eV/T'][0] * 1e3
kB = sc.k / sc.e * 1e3
h = gfac * muB * B / 2
Eso, kso = alpha**2 / (4 * A), alpha / (2 * A)
Emin = band_bottom(A, alpha, h)
B_max = 4 * Eso / (gfac * muB)

# Gap and band bottom from diagonalization
e0 = bands(0.0, A, alpha, h)[0]
gap = e0[1] - e0[0]
assert abs(gap - gfac * muB * B) < 1e-10
kgrid = np.linspace(-0.15, 0.15, 30001)
Ek = bands(kgrid, A, alpha, h)
assert abs(Ek.min() - Emin) < 1e-5

# Mode count on both sides of the condition h = 2 E_so
for ratio in (0.2, 0.8, 1.6, 2.5, 4.0):
    ht = ratio * Eso
    for E in np.linspace(-5.013, 5.027, 83) * Eso:
        found = len(wave_numbers(E, A, alpha, ht)[1])
        assert found == count_formula(E, A, alpha, ht), (ratio, E)

# Field along the spin-orbit axis: the count never drops with energy
par = [len(wave_numbers(E, A, alpha, h, 0.0)[1])
       for E in np.linspace(-2.503, 2.507, 90)]
assert np.all(np.diff(par) >= 0) and par[-1] == 2

# Evanescent decay constant at mid-gap
kappa = np.sqrt((np.sqrt(alpha**4 + 4 * A**2 * h**2) - alpha**2)
                / (2 * A**2))
roots = wave_numbers(0.0, A, alpha, h)[0]
assert abs(np.max(roots.imag) - kappa) < 1e-8


# Thermal conductance: closed form against current integral over k
def G_thermal(mu, T):
    def f(e):
        return expit((mu - e) / (kB * T))
    return 2 * f(Emin) - f(-h) + f(h)


def G_integral(mu, T):
    total = 0.0
    for b in range(2):
        dE = np.diff(Ek[:, b])
        mid = (Ek[1:, b] + Ek[:-1, b]) / 2
        f = expit((mu - mid) / (kB * T))
        total += np.sum(np.maximum(dE, 0) * f * (1 - f)) / (kB * T)
    return total


for T in (1.0, 4.2):
    for mu in (-0.9, -0.3, 0.0, 0.6, 1.5):
        assert abs(G_thermal(mu, T) - G_integral(mu, T)) < 1e-3

# Complete wires on a lattice
a = 5.0
E_low = np.linspace(-0.87, -0.83, 3)
E_gap = np.linspace(-0.3, 0.3, 7)
E_up = np.linspace(0.95, 1.5, 7)
# (i) field switched on gradually inside the wire, flat potential;
# the field-free leads have no modes below -E_so, so E_low stays above it
s = plateau(1500, L, a)
for Es, n in ((E_low, 2), (E_gap, 1), (E_up, 2)):
    t = transmission(Es, 0 * s, h * s, A, alpha, a)
    assert np.max(abs(t - n)) < 0.05, (n, t)
    if n == 2 and Es is E_low:
        field_low = t.mean()
    elif n == 1:
        field_gap = t.mean()
    else:
        field_up = t.mean()
# (ii) uniform field, leads 5 meV deeper than the wire
depth = 5.0
E_low2 = np.linspace(-0.98, -0.80, 19)
device = {}
for ramp in (2000, 50):
    s = plateau(ramp, L, a)
    V = -depth * (1 - s)
    device[ramp] = [transmission(Es, V, h + 0 * s, A, alpha, a).mean()
                    for Es in (E_low2, E_gap, E_up)]
assert np.allclose(device[2000], [1, 1, 2], atol=0.12), device[2000]

# Landau-Zener law for one contact, units E_so = k_so = 1
for F in (0.01, 0.0227, 0.06):
    at, ht = 0.1, 0.1
    n = int(1.6 / F / at)
    V = np.clip(-1.0 + F * at * np.arange(-5, n + 6), -1.0, 0.6)
    t = transmission(0.0, V, ht + 0 * V, 1.0, 2.0, at)[0]
    P = np.exp(-np.pi * ht**2 / (2.0 * F))
    assert abs(t - 1 - P) < 0.03, (F, t, P)

# Leakage through a short gapped section, same units
for length in (10.0, 20.0, 40.0):
    hx = np.zeros(int(length / 0.1) + 10)
    hx[5:-5] = 0.1
    t = transmission(0.0, 0 * hx, hx, 1.0, 2.0, 0.1)[0]
    assert abs(t - 1 - 1 / np.cosh(0.1 * length / 2)**2) < 0.02
hx = np.zeros(int(L / a) + 10)
hx[5:-5] = h
T_short = transmission(0.0, 0 * hx, hx, A, alpha, a)[0]

# Spin overlap of counter-propagating gap states
k_gap = wave_numbers(0.0, A, alpha, h)[1][0]
spin = [np.linalg.eigh(q * alpha * SY + h * SX)[1][:, 0]
        for q in (k_gap, -k_gap)]
overlap = h**2 / (alpha**2 * k_gap**2 + h**2)
assert abs(abs(np.vdot(spin[0], spin[1]))**2 - overlap) < 1e-10

# Transverse Rashba coupling with hard-wall subbands of width W
nm = 40
ky = np.zeros((nm, nm), complex)
for i in range(1, nm + 1):
    for j in range(1, nm + 1):
        if (i - j) % 2:
            ky[i-1, j-1] = -1j * 4 * i * j / (W * (i**2 - j**2))
E_sub = A * (np.pi * np.arange(1, nm + 1) / W)**2


def subband_split(kx, hz):
    H = np.kron(np.diag(E_sub + A * kx**2), I2)
    H = H + np.kron(np.eye(nm), alpha * kx * SY + hz * SX)
    H = H - alpha * np.kron(ky, SX)
    e = np.linalg.eigvalsh(H)
    return e[1] - e[0]


reduction = quad(lambda y: 2 / W * np.cos(np.pi * y / W)**2
                 * np.cos(2 * kso * y), -W / 2, W / 2)[0]
assert abs(subband_split(0.0, h) - 2 * h) < 1e-8
k_small = 1e-4
assert abs(subband_split(k_small, 0.0) / (2 * alpha * k_small)
           - reduction) < 2e-3

# Sizes of other neglected effects
y2 = quad(lambda y: 2 / W * np.cos(np.pi * y / W)**2 * y**2,
          -W / 2, W / 2)[0]
lB2 = sc.hbar / (sc.e * B) * 1e18
diamag = A * 2 * y2 / (4 * lB2**2)
inner = abs(kgrid) < kso / 2
tilt = bands(kgrid[inner], A, alpha, h, 80.0)
window80 = tilt[:, 1].min() - tilt[:, 0].max()
v_gap = alpha * 1e-3 * sc.e * 1e-9 / sc.hbar
mobility = sc.e * (L * 1e-9 / v_gap) / m_kg * 1e4
F_half = np.pi * h**2 / (alpha * np.log(2))
mus = np.linspace(-2.5, 1.5, 2001)


def dip_depth(T):
    g = G_thermal(mus, T)
    return np.max(np.maximum.accumulate(g) - g)


Ts = np.arange(0.05, 10, 0.05)
T_dip = max(T for T in Ts if dip_depth(T) > 0.05)
mu_low = (Emin - h) / 2

print("INPUT (rough InSb nanowire values)")
print(f"effective mass            {mass:.3f} m_e")
print(f"|g| factor                {gfac:.0f}")
print(f"Rashba alpha              {alpha:.0f} meV nm")
print(f"field                     {B:.2f} T")
print(f"wire length, square side  {L:.0f}, {W:.0f} nm")
print(f"band gap (rough)          {Eg:.0f} meV")
print("SPECTRUM")
print(f"A = hbar^2/2m             {A:.1f} meV nm^2")
print(f"E_so                      {Eso:.3f} meV")
print(f"k_so                      {kso:.5f} 1/nm")
print(f"gap 2h at k=0             {gap:.3f} meV = {gap/kB:.1f} K")
print(f"half gap h                {h:.4f} meV")
print(f"band bottom E_min         {Emin:.3f} meV")
print(f"lower plateau width       {-h - Emin:.3f} meV")
print(f"drop exists below field   {B_max:.2f} T")
for E in (-0.85, 0.0, 1.2):
    r = wave_numbers(E, A, alpha, h)[1]
    txt = ", ".join(f"{k:.5f}" for k in r)
    print(f"right-movers at {E:5.2f} meV: {len(r)}, k = {txt} 1/nm")
q0 = sc.e**2 / sc.h * 1e6
print(f"e^2/h                     {q0:.3f} uS")
print(f"drop 2 -> 1               {2*q0:.2f} -> {q0:.2f} uS")
print("LATTICE WIRES, mean G in e^2/h: below, in, above gap")
print(f"field ramped over 1500 nm  {field_low:.3f}, "
      f"{field_gap:.3f}, {field_up:.3f}")
print(f"lead depth, uniform field {depth:.1f} meV")
for ramp in (2000, 50):
    d = device[ramp]
    print(f"potential ramp {ramp:4d} nm     "
          f"{d[0]:.3f}, {d[1]:.3f}, {d[2]:.3f}")
print(f"slope for P = 1/2         {F_half:.4f} meV/nm")
print(f"gap crossed then within   {2*h/F_half:.0f} nm")
print("TEMPERATURE, G in e^2/h: mid lower plateau, mid-gap, 1.5 meV")
for T in (0.1, 1.0, 4.2):
    g = [G_thermal(mu, T) for mu in (mu_low, 0.0, 1.5)]
    print(f"T = {T:.1f} K: {g[0]:.3f}, {g[1]:.3f}, {g[2]:.3f}; "
          f"dip depth {dip_depth(T):.3f}")
print(f"dip deeper than 0.05 up to {T_dip:.2f} K")
print("NEGLECTED EFFECTS")
print(f"decay length 1/kappa      {1/kappa:.0f} nm")
print(f"leakage sech^2(kappa L)   {1/np.cosh(kappa*L)**2:.4f}")
print(f"mid-gap G, abrupt field   {T_short:.4f} e^2/h")
print(f"one-mode window, 10 deg misaligned {window80:.3f} meV")
print(f"subband spacing           {E_sub[1]-E_sub[0]:.1f} meV")
print(f"alpha reduction factor    {reduction:.3f}")
print(f"diamagnetic shift         {diamag:.3f} meV")
print(f"confinement energy / band gap {2*E_sub[0]/Eg:.3f}")
print(f"spin overlap in gap       {overlap:.4f}")
print(f"velocity alpha/hbar       {v_gap:.3e} m/s")
print(f"mobility for mid-gap mean free path = L {mobility:.2e} cm2/Vs")
print("no test failed")
```

Running it gives:

```
INPUT (rough InSb nanowire values)
effective mass            0.014 m_e
|g| factor                50
Rashba alpha              100 meV nm
field                     0.50 T
wire length, square side  400, 60 nm
band gap (rough)          240 meV
SPECTRUM
A = hbar^2/2m             2721.4 meV nm^2
E_so                      0.919 meV
k_so                      0.01837 1/nm
gap 2h at k=0             1.447 meV = 16.8 K
half gap h                0.7235 meV
band bottom E_min         -1.061 meV
lower plateau width       0.338 meV
drop exists below field   1.27 T
right-movers at -0.85 meV: 2, k = -0.00626, 0.02620 1/nm
right-movers at  0.00 meV: 1, k = 0.03743 1/nm
right-movers at  1.20 meV: 2, k = 0.00754, 0.04664 1/nm
e^2/h                     38.740 uS
drop 2 -> 1               77.48 -> 38.74 uS
LATTICE WIRES, mean G in e^2/h: below, in, above gap
field ramped over 1500 nm  1.994, 1.000, 2.000
lead depth, uniform field 5.0 meV
potential ramp 2000 nm     0.999, 1.000, 1.997
potential ramp   50 nm     0.769, 0.969, 1.760
slope for P = 1/2         0.0237 meV/nm
gap crossed then within   61 nm
TEMPERATURE, G in e^2/h: mid lower plateau, mid-gap, 1.5 meV
T = 0.1 K: 2.000, 1.000, 2.000; dip depth 1.000
T = 1.0 K: 1.629, 1.000, 2.000; dip depth 0.653
T = 4.2 K: 0.855, 1.137, 1.896; dip depth 0.000
dip deeper than 0.05 up to 2.80 K
NEGLECTED EFFECTS
decay length 1/kappa      141 nm
leakage sech^2(kappa L)   0.0135
mid-gap G, abrupt field   0.9947 e^2/h
one-mode window, 10 deg misaligned 1.421 meV
subband spacing           22.4 meV
alpha reduction factor    0.923
diamagnetic shift         0.092 meV
confinement energy / band gap 0.062
spin overlap in gap       0.0360
velocity alpha/hbar       1.519e+05 m/s
mobility for mid-gap mean free path = L 3.31e+05 cm2/Vs
no test failed
```
